# Reverse Early effect and the ideality of the collector current

## Result and conventions

An npn transistor has its neutral p-type base between the edge $x_E$ of the emitter-base depletion layer and the edge $x_C$ of the base-collector depletion layer. The $x$ axis points from emitter to collector. The voltages are $V_{BE}=V_B-V_E$ and $V_{BC}=V_B-V_C$, each positive in forward bias. The collector current $I_C$ counts as positive into the collector terminal, so an electron flux along $+x$ gives $I_C>0$. The elementary charge is $q>0$, the junction area is $A$, and $V_T=k_BT/q$.

Three quantities enter the result:

- $Q_B$, the charge of the holes in the neutral base, taken positive;
- $C_{je}$ and $C_{jc}$, the depletion capacitances of the emitter and collector junctions;
- $n$, the ideality of the collector current, defined by

$$\frac1n=V_T\left.\frac{\partial\ln I_C}{\partial V_{BE}}\right|_{V_{BC}} .$$

The result to be derived is

$$\left.\frac{\partial\ln I_C}{\partial V_{BE}}\right|_{V_{BC}}=\frac1{V_T}-\frac{C_{je}}{Q_B},\qquad n=\frac{1}{1-V_T/V_{AR}},\qquad V_{AR}=\frac{Q_B}{C_{je}} .$$

Here $V_{AR}$ is the local reverse Early voltage, with $Q_B$ and $C_{je}$ both taken at the operating point. For $V_{AR}>V_T$ the ideality exceeds 1.

The same physics gives the Gummel-Poon form

$$I_C=\frac{I_S\,e^{V_{BE}/V_T}}{q_1},\qquad q_1\simeq1+\frac{V_{BE}}{V_{AR0}}+\frac{V_{BC}}{V_{AF0}},$$

to first order in the two voltages. The constants $V_{AR0}=Q_{B0}/C_{je0}$ and $V_{AF0}=Q_{B0}/C_{jc0}$ are taken at $V_{BE}=V_{BC}=0$, which the subscript 0 marks.

## Derivation 1: integrated transport and charge bookkeeping

This route leaves the shape of the base doping $N(x)$ open.

**Step 1: the field in the base.** The hole current in the base is set to zero. Drift and diffusion of holes then balance, and with the Einstein relation the field is

$$\mathcal E=V_T\,\frac{1}{p}\frac{dp}{dx}.$$

**Step 2: the electron flux.** Electrons drift against the field, so their flux along $+x$ is

$$j=-\mu n_e\mathcal E-D\frac{dn_e}{dx},$$

where $n_e$ is the electron density. With $\mu V_T=D$ and the field from step 1, the two terms combine into one derivative:

$$j=-\frac{D}{p}\left(n_e\frac{dp}{dx}+p\frac{dn_e}{dx}\right)=-\frac{D}{p}\,\frac{d(pn_e)}{dx}.$$

**Step 3: integration across the base.** Without recombination $j$ does not depend on $x$. With constant $D$, multiplication by $p$ and integration from $x_E$ to $x_C$ give

$$j\int_{x_E}^{x_C}p\,dx=D\left[(pn_e)_{x_E}-(pn_e)_{x_C}\right].$$

The law of the junction sets $pn_e=n_i^2e^{V_{BE}/V_T}$ at $x_E$ and $pn_e=n_i^2e^{V_{BC}/V_T}$ at $x_C$, with the same $n_i$ at both edges. The base charge is $Q_B=qA\int p\,dx$, and $I_C=qAj$. Therefore

$$I_C=\frac{q^2A^2Dn_i^2}{Q_B}\left(e^{V_{BE}/V_T}-e^{V_{BC}/V_T}\right).$$

In forward active operation $V_{BE}-V_{BC}\gg V_T$, and the second exponential is dropped:

$$I_C=\frac{q^2A^2Dn_i^2}{Q_B}\,e^{V_{BE}/V_T}.$$

**Step 4: how the base charge follows the emitter voltage.** Let $V_{BE}$ rise by $dV_{BE}$ while $V_{BC}$ stays fixed. The potential step across the emitter junction falls, its depletion layer narrows, and $x_E$ moves towards the emitter. The strip that this movement opens becomes neutral, so holes fill it until $p=N$. They enter through the base terminal, and their charge per unit voltage is the depletion capacitance:

$$dQ_B=C_{je}\,dV_{BE}.$$

At low injection $p=N$ in the rest of the neutral base as well, so no other term enters $dQ_B$.

**Step 5: the logarithmic slope.** The logarithm of the current is a constant plus $V_{BE}/V_T-\ln Q_B$. Its derivative is

$$\left.\frac{\partial\ln I_C}{\partial V_{BE}}\right|_{V_{BC}}=\frac1{V_T}-\frac1{Q_B}\frac{\partial Q_B}{\partial V_{BE}}=\frac1{V_T}-\frac{C_{je}}{Q_B}.$$

Multiplication by $V_T$ gives $1/n=1-V_T/V_{AR}$, which is the stated ideality.

**Step 6: the Gummel-Poon form.** Forward bias on the collector junction likewise moves $x_C$ towards the collector, with $dQ_B=C_{jc}\,dV_{BC}$. Each edge depends on its own junction voltage, so the two contributions add:

$$Q_B=Q_{B0}+\int_0^{V_{BE}}C_{je}(V)\,dV+\int_0^{V_{BC}}C_{jc}(V)\,dV .$$

With $q_1=Q_B/Q_{B0}$ and $I_S=q^2A^2Dn_i^2/Q_{B0}$, the current of step 3 is $I_Se^{V_{BE}/V_T}/q_1$. Replacing each capacitance by its zero-bias value gives

$$q_1\simeq1+\frac{C_{je0}}{Q_{B0}}V_{BE}+\frac{C_{jc0}}{Q_{B0}}V_{BC},$$

which is the first-order form with the constants defined above.

## Derivation 2: continuity and Poisson equations solved for a graded base

This route starts from a definite doping profile. It solves for the electron density and for the depletion edges, then differentiates the resulting current. The base charge is identified only at the end.

Put the metallurgical emitter-base junction at $x=0$ and the base-collector junction at $x=B$. The base acceptor density is

$$N(x)=N_0e^{-x/\ell},\qquad 0<x<B .$$

Emitter and collector have uniform donor densities $N_E$ and $N_C$.

**Step 1: the electron profile.** Holes in balance with this doping require the constant field $-V_T/\ell$, which drives electrons towards the collector. The electron flux is

$$j=D\left(\frac{n_e}{\ell}-\frac{dn_e}{dx}\right).$$

Without recombination $dj/dx=0$, hence

$$\frac{d^2n_e}{dx^2}-\frac1\ell\frac{dn_e}{dx}=0 .$$

The general solution is a constant plus a multiple of $e^{x/\ell}$. The collector edge is treated as a sink, $n_e(x_C)=0$, and the density at the emitter edge is called $n_1$. With $W=x_C-x_E$,

$$n_e(x)=n_1\,\frac{1-e^{(x-x_C)/\ell}}{1-e^{-W/\ell}} .$$

Inserted into the flux, the terms with $e^{x/\ell}$ cancel and leave

$$j=\frac{Dn_1}{\ell\left(1-e^{-W/\ell}\right)} .$$

**Step 2: the current.** The law of the junction gives $n_1=(n_i^2/N_0)\,e^{x_E/\ell}e^{V_{BE}/V_T}$. Since $e^{-x_E/\ell}(1-e^{-W/\ell})=e^{-x_E/\ell}-e^{-x_C/\ell}$,

$$I_C=\frac{qADn_i^2}{N_0\ell}\;\frac{e^{V_{BE}/V_T}}{e^{-x_E/\ell}-e^{-x_C/\ell}} .$$

At fixed $V_{BE}$ in the exponential, a displacement of the emitter edge changes the logarithm by

$$\frac{\partial\ln I_C}{\partial x_E}=\frac{1}{\ell\left(1-e^{-W/\ell}\right)} .$$

The derivative is positive: an edge that moves towards the collector shortens the base and raises the current.

**Step 3: the depletion edge.** In the depletion approximation the emitter junction is charged over a thickness $x_E$ on the base side and $u$ on the emitter side. Neutrality of the layer and two integrations of Poisson's equation give

$$N_Eu=\int_0^{x_E}N\,dx,\qquad \phi_E-V_{BE}=\frac q\varepsilon\left[\int_0^{x_E}xN\,dx+\frac{N_Eu^2}{2}\right],$$

where $\phi_E$ is the built-in potential and $\varepsilon$ the permittivity. Differentiation of the second relation yields

$$-dV_{BE}=\frac q\varepsilon\left[x_EN(x_E)\,dx_E+N_Eu\,du\right].$$

The first relation gives $N_E\,du=N(x_E)\,dx_E$. With the total depletion width $w_E=x_E+u$,

$$\frac{dx_E}{dV_{BE}}=-\frac{\varepsilon}{qN(x_E)\,w_E}.$$

**Step 4: the logarithmic slope.** The chain rule combines steps 2 and 3:

$$\left.\frac{\partial\ln I_C}{\partial V_{BE}}\right|_{V_{BC}}=\frac1{V_T}-\frac{\varepsilon}{w_E}\;\frac{1}{qN(x_E)\,\ell\left(1-e^{-W/\ell}\right)} .$$

Both factors of the second term can now be named. The charge on one side of the depletion layer is $qAN_Eu$. Its decrease per unit of forward voltage is $qAN(x_E)\,|dx_E/dV_{BE}|=\varepsilon A/w_E$, so this is $C_{je}$. The hole charge of the neutral base is

$$Q_B=qA\int_{x_E}^{x_C}N\,dx=qAN(x_E)\,\ell\left(1-e^{-W/\ell}\right).$$

The second term is therefore $C_{je}/Q_B$, and the ideality is again $n=1/(1-V_T/V_{AR})$.

**Step 5: the Gummel-Poon form.** At the collector junction let $v$ be the depleted thickness on the collector side and $\phi_C$ the built-in potential. Then

$$N_Cv=\int_{x_C}^{B}N\,dx,\qquad \phi_C-V_{BC}=\frac q\varepsilon\left[\int_{x_C}^{B}(B-x)N\,dx+\frac{N_Cv^2}{2}\right].$$

The same differentiation gives, with $w_C=B-x_C+v$,

$$\frac{dx_C}{dV_{BC}}=+\frac{\varepsilon}{qN(x_C)\,w_C}.$$

The current of step 2 has the form $I_Se^{V_{BE}/V_T}/q_1$ with

$$q_1=\frac{e^{-x_E/\ell}-e^{-x_C/\ell}}{e^{-x_{E0}/\ell}-e^{-x_{C0}/\ell}} .$$

Expansion about zero bias uses the two edge derivatives. In each of them the local doping $N_0e^{-x/\ell}$ cancels the exponential, and

$$q_1\simeq1+\frac{\varepsilon A}{w_{E0}Q_{B0}}V_{BE}+\frac{\varepsilon A}{w_{C0}Q_{B0}}V_{BC}=1+\frac{V_{BE}}{V_{AR0}}+\frac{V_{BC}}{V_{AF0}} .$$

**Uniform base.** For $\ell\to\infty$ the base charge becomes $qAN_0W$, and $V_{AR}=qN_0Ww_E/\varepsilon$. At given doping and depletion width, a thinner neutral base has a proportionally lower reverse Early voltage.

## What each route assumes

Both routes use these premises:

- one-dimensional flow, constant $D$ and constant $n_i$ in the base;
- Boltzmann statistics and the Einstein relation;
- no recombination in the base and no hole current along $x$;
- low injection, so that $p=N$ in the neutral base;
- sharp depletion edges, with the law of the junction at the emitter edge;
- forward active operation, so that the back-injection term is dropped;
- junction voltages equal to terminal voltages, that is, no series resistance.

They differ in the following points.

| | Derivation 1 | Derivation 2 |
|---|---|---|
| Base doping | arbitrary $N(x)$ | exponential, with the uniform limit |
| Emitter and collector doping | not specified | uniform, with abrupt junctions |
| Transport | one integral of the flux | solution of the continuity equation |
| Edge movement | charge that defines $C_{je}$ | Poisson's equation |
| Output | slope in terms of $C_{je}$ and $Q_B$ | also $x_E$, $x_C$ and $w_E$ from the doping |

The first route needs the capacitance as an input. The second computes it, at the price of a definite profile.

## Worked example: a thin-base silicon model

The model transistor is at 300 K, with $V_{BE}=$ 0.7 V and $V_{BC}=0$. Silicon enters through its static dielectric constant, 11.7 (compiled value, Ioffe Institute, 300 K). All other device parameters are assumed:

- base doping $N_0=$ 4 × 10¹⁸ cm⁻³ at the emitter junction, decay length $\ell=$ 80 nm, metallurgical width $B=$ 90 nm;
- emitter doping 10²⁰ cm⁻³ and collector doping 10¹⁷ cm⁻³;
- built-in potentials $\phi_E=$ 1.1 V and $\phi_C=$ 0.9 V.

**Equations for the edges.** Write $t=x_E/\ell$, $c=x_C/\ell$, $b=B/\ell$ and $V_\ell=qN_0\ell^2/\varepsilon$. The integrals of derivation 2 then give

$$\frac{\phi_E-V_{BE}}{V_\ell}=1-(1+t)e^{-t}+\frac{N_0}{2N_E}\left(1-e^{-t}\right)^2,$$

$$\frac{\phi_C-V_{BC}}{V_\ell}=e^{-b}-(1-b+c)e^{-c}+\frac{N_0}{2N_C}\left(e^{-c}-e^{-b}\right)^2 .$$

The voltage scale is $V_\ell=$ 39.6 V. The second equation gives $x_C=$ 82.4 nm. The first one is solved at zero bias and at the operating point.

| Quantity, at $V_{BC}=0$ | $V_{BE}=0$ | operating point |
|---|---|---|
| Emitter edge $x_E$ (nm) | 20.1 | 11.7 |
| Depletion width $w_E$ (nm) | 20.8 | 12.2 |
| Holes per area $Q_B/(qA)$ (cm⁻²) | 1.35 × 10¹³ | 1.62 × 10¹³ |
| Local $V_{AR}=Q_B/C_{je}$ (V) | 4.33 | 3.05 |

The forward voltage raises both $Q_B$ and $C_{je}$. In this model the capacitance grows by the larger factor, so $V_{AR}$ falls.

**Ideality.** With $V_T=$ 25.85 mV the operating point has $n=$ 1.0086. A decade of collector current takes $nV_T\ln10=$ 60.04 mV, against 59.53 mV for $n=1$. The dropped back-injection term is a fraction 1.74 × 10⁻¹² of the retained one.

**The first-order form.** The full charge ratio is $q_1=$ 1.205, while the linear expression gives 1.161. The linear value is lower because $w_E$ shrinks under forward bias, so $C_{je}$ exceeds the zero-bias value that the expansion uses.

The slope of the linear form at $V_{BC}=0$ follows by differentiation:

$$\frac{d\ln I_C}{dV_{BE}}=\frac1{V_T}-\frac{1}{V_{AR0}+V_{BE}} .$$

It corresponds to an ideality of 1.0052, below the local result. Hence $V_{AR}$ in the formula for $n$ must be the ratio $Q_B/C_{je}$ at the bias where the slope is taken.

## Which voltage is held fixed

The derivative above keeps $V_{BC}$ constant. If $V_{CE}$ is held instead, then $V_{BC}=V_{BE}-V_{CE}$ and $dV_{BC}=dV_{BE}$. Both edges now add charge to the base, and

$$\left.\frac{\partial\ln I_C}{\partial V_{BE}}\right|_{V_{CE}}=\frac1{V_T}-\frac{C_{je}+C_{jc}}{Q_B} .$$

At the same operating point the model has $Q_B/C_{jc}=$ 28.0 V, and the ideality at fixed $V_{CE}$ is 1.0095. A sweep that is meant to yield $V_{AR}$ alone therefore keeps $V_{BC}$ fixed.

## Reading the reverse Early voltage from the slope

The relation for $n$ inverts to

$$V_{AR}=\frac{nV_T}{n-1}.$$

Let $s$ be the measured slope $\partial\ln I_C/\partial V_{BE}$ at fixed $V_{BC}$. Then $1/V_{AR}=1/V_T-s$, a small difference between two large terms. If the junction is at $T$ but the evaluation uses $T+\Delta T$, the apparent value $V'_{AR}$ obeys

$$\frac{1}{V'_{AR}}=\frac{1}{V_{AR}}-\frac{1}{V_T}\,\frac{\Delta T}{T+\Delta T}.$$

For the model transistor, a temperature taken 1 K too high turns $V_{AR}=$ 3.05 V into 5.01 V. The extraction therefore needs the junction temperature to much better than this error.

## Exercises with solutions

**1. From ideality to voltage.** A made-up reading at 300 K and fixed $V_{BC}$ is $n=$ 1.01. Find $V_{AR}$.

*Solution.* The inverted relation gives $V_{AR}=nV_T/(n-1)=$ 2.61 V.

**2. A reciprocal form of $q_1$.** Consider

$$q_1=\frac{1}{1-V_{BE}/V_{AR0}-V_{BC}/V_{AF0}} .$$

Show that it agrees with the linear form to first order, and find the ideality at $V_{BC}=0$ for the model transistor.

*Solution.* Since $1/(1-z)=1+z+\dots$, the first-order terms agree. At $V_{BC}=0$ the current is $I_Se^{V_{BE}/V_T}(1-V_{BE}/V_{AR0})$, and

$$\frac{d\ln I_C}{dV_{BE}}=\frac1{V_T}-\frac1{V_{AR0}-V_{BE}} .$$

The ideality is 1.0072. For this model and bias it lies closer to the local result 1.0086 than the linear form does. The two forms differ from second order on, so one value of $V_{AR0}$ gives different slopes in them.

**3. The sign of the effect.** Explain why the collector current rises less steeply than $e^{V_{BE}/V_T}$, although the emitter depletion layer becomes thinner.

*Solution.* The metallurgical junction stays in place while $x_E$ moves towards it. The neutral base therefore gains length and holes. The current is inversely proportional to $Q_B$, so the added charge subtracts $C_{je}/Q_B$ from the slope $1/V_T$.